# Why patchy fixed charge does not imitate interface states in high-low capacitance

**Question.** The high-low method reads interface states from the difference between a low-frequency and a high-frequency capacitance curve. Suppose that the oxide has no interface states, but its fixed charge varies from patch to patch. Both curves are then smeared along the voltage axis. Why does their difference stay zero as long as every patch is in depletion?

**Answer.** The difference between the curves measures charge that follows a slow signal and fails to follow a fast one. Fixed charge follows neither. It changes the dc state of the silicon beneath it, and so changes both capacitances, but in depletion the ac response comes from majority carriers, which keep up at both frequencies. Smearing therefore acts on two curves that were already equal.

The zero is not strict. A few minority carriers are present even in depletion, and they do respond differently at the two frequencies. The argument below gives the size of this remainder and shows where it ceases to be small.

### What is compared

Take p-type silicon, so that holes are the majority carriers and electrons the minority carriers. All capacitances are per unit area. Let $C_L$ be the small-signal capacitance when all carriers follow the signal, and $C_H$ the capacitance when holes follow while electrons, and interface states if there are any, are frozen. Holes and electrons obey Boltzmann statistics, the acceptors are fully ionized, and leakage and series resistance are left out.

In a uniform capacitor with interface states, the oxide capacitance $C_{ox}$ is in series with the silicon capacitance $C_s$ and the state capacitance $C_{it}$, the last two being in parallel. In depletion, where $C_s$ is the same at both frequencies,

$$\frac1{C_L}=\frac1{C_{ox}}+\frac1{C_s+C_{it}},\qquad \frac1{C_H}=\frac1{C_{ox}}+\frac1{C_s}.$$

Solving the first for $C_s+C_{it}$, the second for $C_s$, and subtracting gives the extraction formula

$$C_{it}=\frac{C_LC_{ox}}{C_{ox}-C_L}-\frac{C_HC_{ox}}{C_{ox}-C_H}.$$

Over a common denominator the numerator is $C_{ox}[C_L(C_{ox}-C_H)-C_H(C_{ox}-C_L)]=C_{ox}^2(C_L-C_H)$, because the products $C_LC_H$ cancel. Hence

$$C_{it}=\frac{C_L-C_H}{(1-C_L/C_{ox})(1-C_H/C_{ox})}.\qquad(1)$$

The density of states is $D_{it}=C_{it}/q^2$ with energy in joules, or $C_{it}/q$ per electronvolt.

Formula (1) was derived for a uniform sample. On a patchy one, neither term of the extraction formula is the area average of the silicon capacitance, since each is a nonlinear function of an averaged $C$. But both terms contain the same function. If $C_L=C_H$, the result is zero, whatever the shape of the common curve.

### Large patches: two equal curves, smeared alike

Let the patches be much wider than the oxide thickness and the depletion width, so that fringing at their edges can be neglected. They then act as capacitors in parallel. Patch $i$ covers an area fraction $f_i$ and has $N_i$ positive fixed charges per unit area at the interface.

Count the gate voltage $V$ from the flat-band voltage of a charge-free capacitor. With band bending $\psi_s$ and silicon charge $Q_s$ per unit area, the gate charge is $-(Q_s+qN_i)$, and therefore

$$V=\psi_s-\frac{Q_s(\psi_s)+qN_i}{C_{ox}}\quad\Longrightarrow\quad V+\frac{qN_i}{C_{ox}}=\psi_s-\frac{Q_s(\psi_s)}{C_{ox}}.$$

The right-hand side belongs to the charge-free capacitor. The patch thus behaves like that capacitor at a gate voltage higher by $qN_i/C_{ox}$, and its curve is shifted by $-qN_i/C_{ox}$. If $C_{L0}$ and $C_{H0}$ are the charge-free curves,

$$C_L(V)-C_H(V)=\sum_i f_i\,\bigl[C_{L0}-C_{H0}\bigr]\!\left(V+\frac{qN_i}{C_{ox}}\right).\qquad(2)$$

The difference of the smeared curves is the smeared difference. It is negligible if the bracket is negligible at every shifted voltage that occurs. An average band bending in depletion is not sufficient: each patch contributes in proportion to its area, so every patch of appreciable area must satisfy the condition.

### Patches of any size: what the difference contains

The same conclusion can be reached without parallel patches, and this also gives the remainder. Let $\phi$ be the ac potential per unit ac gate voltage, so that $\phi=1$ on the gate and $\phi=0$ deep in the silicon. No ac flux leaves through the sides of the sample.

Boltzmann statistics give $\delta p=-(q/kT)\,p\,\delta\psi$ and, if electrons follow, $\delta n=+(q/kT)\,n\,\delta\psi$. The ac charge density is $q(\delta p-\delta n)$, since acceptors and fixed charge do not change. Poisson's equation, $\nabla\cdot(\varepsilon\nabla\delta\psi)=-\delta\rho$, becomes

$$\nabla\cdot(\varepsilon\nabla\phi_L)=\frac{q^2}{kT}(p+n)\phi_L,\qquad
\nabla\cdot(\varepsilon\nabla\phi_H)=\frac{q^2}{kT}\,p\,\phi_H,\qquad(3)$$

with $p=n=0$ in the oxide. This is the mechanism in mathematical form: the fixed charge has no term of its own in (3). It enters through the dc densities $p$ and $n$, which are the same in both equations.

Multiply the first equation by $\phi_H$, the second by $\phi_L$, and subtract. The hole terms cancel, as do the products of gradients on the left, leaving

$$\nabla\cdot\bigl(\varepsilon\phi_H\nabla\phi_L-\varepsilon\phi_L\nabla\phi_H\bigr)=\frac{q^2}{kT}\,n\,\phi_L\phi_H .$$

Integrate over oxide and silicon. The flux on the left vanishes at the sides and deep in the silicon. At the gate both potentials equal 1. Let $z$ point from the gate into the oxide; the outward normal there is $-z$, while the capacitance is the ac gate charge per area $A$, $C=-(1/A)\int_{\rm gate}\varepsilon\,\partial_z\phi\,dA$. The left side is therefore $A(C_L-C_H)$, and

$$C_L-C_H=\frac{q^2}{kT\,A}\int n\,\phi_L\phi_H\,d^3r.\qquad(4)$$

Both potentials lie between 0 and 1. To see this, write either equation as $\nabla\cdot(\varepsilon\nabla\phi)=\kappa\phi$ with $\kappa\ge0$. Multiplying by $\phi$ and integrating by parts over a region where $\phi<0$ gives $\int(\varepsilon|\nabla\phi|^2+\kappa\phi^2)\,d^3r=0$, as $\phi$ vanishes on the region's edge or has no flux there. Such a region cannot exist. The same step with $\phi-1$ excludes $\phi>1$. Equation (4) then yields

$$0\le C_L-C_H\le\frac{q^2\bar N_n}{kT},\qquad(5)$$

where $\bar N_n$ is the area-averaged number of electrons per unit area. The high-low difference without interface states is limited by the minority charge, however the fixed charge is distributed, provided Boltzmann statistics describe the electrons and their number stays finite.

True interface states would add an ac sheet charge $-q^2D_{it}\,\delta\psi$ at low frequency and none at high frequency. The derivation then gives the further term $(q^2/A)\int D_{it}\phi_L\phi_H\,dA$ on the right of (4). States have a direct term in the difference, and fixed charge has none.

### If the electrons can redistribute

A fast signal may leave the number of electrons unchanged and still move them about, within a patch or between patches. Their response is then $\delta n\propto n(\phi-\bar\phi)$, where $\bar\phi=\int n\phi\,d^3r/\int n\,d^3r$ keeps the total fixed.

The capacitance is the minimum, over all $\phi$ with the given boundary values, of

$$\frac1A\int\Bigl[\varepsilon|\nabla\phi|^2+\frac{q^2}{kT}\bigl(p\,\phi^2+n\,u^2\bigr)\Bigr]d^3r,$$

with $u=0$ for frozen electrons, $u=\phi-\bar\phi$ for redistribution, and $u=\phi$ for full response. Setting the variation to zero reproduces the ac Poisson equation in each case. Multiplying that equation by $\phi$ and integrating by parts shows that the minimum equals $C$. Since

$$0\le\int n(\phi-\bar\phi)^2d^3r=\int n\phi^2d^3r-\bar\phi^2\!\int n\,d^3r\le\int n\phi^2d^3r,$$

the three minima are ordered, and the capacitance with redistribution lies between $C_H$ and $C_L$. The bound (5) still holds.

### Numbers with every patch in depletion

Take 10 nm of SiO$_2$, $N_A=10^{16}\ \mathrm{cm^{-3}}$, $n_i=10^{10}\ \mathrm{cm^{-3}}$ and 300 K. With relative permittivity 3.9, $C_{ox}=345.3\ \mathrm{nF/cm^2}$. The patches carry 1, 4 and $7\times10^{11}$ charges per cm$^2$ on 25, 50 and 25 % of the area. Their curves are shifted by $-0.046$, $-0.186$ and $-0.325$ V. The uniform capacitor used for comparison has the same mean charge, $4\times10^{11}\ \mathrm{cm^{-2}}$.

The smearing is visible. The fall from $0.8\,C_{ox}$ to $0.2\,C_{ox}$ takes 0.487 V in the uniform capacitor and 0.543 V in the patchy one, for $C_L$ and $C_H$ alike.

At $V=0.2$ V the band bendings are 0.181, 0.298 and 0.420 V. The third is a little beyond the bulk potential of 0.357 V, where surface electrons and holes are equal in density. "Depletion" is used here in the wider sense that ionized acceptors dominate the silicon charge. That is well satisfied: the third patch has $8.7\times10^4$ electrons per cm$^2$, against some $2\times10^{11}$ ionized acceptors.

The electron number can be estimated by hand. Near the surface the potential falls almost linearly, with field $E_s$, so $n$ decays over the length $kT/(qE_s)$ and

$$N_n\approx\frac{n_i^2}{N_A}\,e^{q\psi_s/kT}\,\frac{kT}{qE_s},\qquad E_s\approx\sqrt{\frac{2qN_A\psi_s}{\varepsilon_s}}.$$

For $\psi_s=0.420$ V, the surface density is about $1.1\times10^{11}\ \mathrm{cm^{-3}}$, the field $3.6\times10^4$ V/cm and the decay length 7 nm. This gives about $8\times10^4\ \mathrm{cm^{-2}}$, close to the full solution.

The third patch contributes to the bound

$$0.25\times\frac{(1.602\times10^{-19}\,\mathrm C)(8.74\times10^4\,\mathrm{cm^{-2}})}{0.02585\,\mathrm V}
=1.35\times10^{-13}\ \mathrm{F/cm^2},$$

nearly all of the total $1.38\times10^{-4}\ \mathrm{nF/cm^2}$. This total counts the first micrometre of silicon; the neutral bulk of a 500 µm wafer adds 500 electrons per cm$^2$ and raises the bound by about 2 %, but not the difference, since $\phi$ vanishes there. The actual difference is $1.00\times10^{-4}\ \mathrm{nF/cm^2}$, while both capacitances are $49.00\ \mathrm{nF/cm^2}$. From (1),

$$D_{it}=\frac{1.00\times10^{-13}}{1.602\times10^{-19}\,(1-0.1419)^2}\approx8.5\times10^5\ \mathrm{cm^{-2}\,eV^{-1}}.$$

For comparison, a 0.1 % gain mismatch between the two capacitance readings would give $4\times10^8\ \mathrm{cm^{-2}\,eV^{-1}}$. The remainder is far below what such a measurement could detect.

Within the model, accumulation does no harm either. At $V=-0.2$ V the first patch is accumulated, the second close to flat band and the third depleted. The false density is about $7\ \mathrm{cm^{-2}\,eV^{-1}}$, since electrons are scarcer still.

As a control, true states of $5\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ were added to all patches at $V=0.2$ V. The high-low formula returned $5.003\times10^{10}$. The method remains sensitive to states, and at this bias the patches hardly affect the reading of a density that does not depend on energy. They do average over energy, since their band bendings span about 0.24 V: a U-shaped density $2\times10^{10}\cosh(\Delta E/0.15\ \mathrm{eV})$ about midgap is read as $2.5\times10^{10}$, against $2.15\times10^{10}$ in the uniform capacitor. Where the patch capacitances differ more, the area average of $\phi_L\phi_H$ exceeds the product of averages in the denominator of (1), and true states are overestimated: at $V=-0.2$ V the same states, taken as neutral at midgap, are read as $5.36\times10^{10}$, 7 % high; moving the neutral level to flat band or to strong inversion shifts this by $\pm0.02\times10^{10}$. This overestimate holds for states that are frozen at the high frequency. Under accumulated or flat-band patches, states exchange holes fast enough to follow 1 MHz in part: with a thermal velocity of $10^7$ cm/s and capture cross-sections of $10^{-17}$, $10^{-16}$ and $10^{-15}$ cm$^2$, the reading at $V=-0.2$ V drops to about 4.3, 2.4 and $1.0\times10^{10}$, while at $V=0.2$ V it stays within 1 % of the true value.

### Fine patches

Let stripes 50 nm wide carry alternately 1 and $7\times10^{11}\ \mathrm{cm^{-2}}$. The depletion width is about 200 nm, so the parallel model should fail. At $V=0.2$ V it gives $50.4\ \mathrm{nF/cm^2}$, whereas the two-dimensional solution gives 47.6, equal within this rounding to the uniform capacitor. The high-low density is nevertheless only $6\times10^4\ \mathrm{cm^{-2}\,eV^{-1}}$, as (5) leads one to expect.

Equation (4) was tested where the difference is large, at $V=0.6$ V. Differentiating the gate charge of the nonlinear solutions, with electrons free or frozen, gives $C_L-C_H=5.161\ \mathrm{nF/cm^2}$; the integral in (4) gives 5.160. With redistribution the capacitance is 32.914, between $C_H=32.912$ and $C_L=38.072\ \mathrm{nF/cm^2}$. In this case redistribution recovers almost none of the full electron response. These digits belong to a lateral mesh of 6.25 nm, on which the two routes are compared; with finer lateral resolution $C_L$ and $C_L-C_H$ fall by about 0.07, to 38.00 and 5.09, while $C_H$ and the redistribution value are unchanged.

### Where the zero is lost

Raise the gate voltage to 0.5 V. The band bendings become 0.439, 0.563 and 0.688 V, and the third patch is near strong inversion at 0.714 V. Its electron density has risen to $2.1\times10^9\ \mathrm{cm^{-2}}$, mainly through the exponential in $\psi_s$. Now $C_L=38.1$ and $C_H=35.6\ \mathrm{nF/cm^2}$, and (1) reports $2.0\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ although there are no states. This assumes that the electrons follow the slow signal. If they are supplied by midgap generation and bulk diffusion alone, their response time in the third patch is roughly 0.25 s for a lifetime of 1 µs and 20 s for 100 µs, so the figure refers to a quasi-static sweep; at 1 Hz the same estimate gives about $6\times10^9$ and $1\times10^8$.

The uniform capacitor at the same gate voltage gives $6.9\times10^8$, almost thirty times less. A quarter of the area has produced the false signal while the mean charge alone would suggest a depleted surface. Wide patches thus narrow the voltage range in which the method can be trusted: here the false density reaches $10^{10}$ at 0.48 V instead of 0.58 V. Fine patches do so much less. For stripes of 1 and $7\times10^{11}\ \mathrm{cm^{-2}}$ at $V=0.5$ V it is about $1.3\times10^9$ at 50 nm width, $9\times10^9$ at 200 nm and $3\times10^{10}$ at 1 µm, approaching the parallel value of $3.9\times10^{10}$.

Temperature acts in the same direction: from 300 to 400 K, $n_i^2$ grows by about $10^5$, and the smaller factor $e^{q\psi_s/kT}$ offsets only part of this. At 400 K and $V=0.2$ V, with a constant gap of 1.12 eV and $n_i\propto T^{3/2}e^{-E_g/2kT}$, the false density is $1.9\times10^9\ \mathrm{cm^{-2}\,eV^{-1}}$, some two thousand times its value at 300 K. The constant gap underestimates $n_i$ at 400 K; an empirical value near $5.6\times10^{12}\ \mathrm{cm^{-3}}$, in place of $3.5\times10^{12}$, gives about $5\times10^9$.

### A method that the smearing does mislead

The Terman method uses $C_H$ alone. It assigns a band bending to each measured $C_H$ by means of an ideal curve, and takes any excess in $dV/d\psi_s$ as interface states:

$$D_{it}=\frac{C_{ox}}{q^2}\left[\frac{dV}{d\psi_s}-\left(\frac{dV}{d\psi_s}\right)_{\rm ideal}\right].$$

At equal $C$, a curve less steep than the ideal one gives a positive density, and a steeper one a negative density. At $V=-0.2$ V the patchy sample without states yields $+1.05\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$. At $V=0.2$ V it yields $-1.5\times10^{11}$.

The negative sign follows from the depletion approximation. For depletion width $w$, the shifted voltage is $v=qN_Aw^2/2\varepsilon_s+qN_Aw/C_{ox}$, and $C_{ox}/C=1+C_{ox}w/\varepsilon_s$. Squaring the latter gives

$$\left(\frac{C_{ox}}{C}\right)^2=1+av,\quad a=\frac{2C_{ox}^2}{q\varepsilon_sN_A}
\quad\Longrightarrow\quad \frac{dC}{dv}=-\frac{a\,C^3}{2C_{ox}^2}.$$

The patchy slope contains the average of $C^3$. The ideal slope at equal capacitance contains the cube of the average $C$, which is smaller when the patches differ. Where this $C^3$ law holds in every patch, smearing therefore makes the curve steeper at a given capacitance, not flatter. The law is met within 10 % for band bendings from $4kT/q$ up to strong inversion at $27.6\,kT/q$, but at $2kT/q$ the true slope is only 0.68 of it. Below strong inversion the true slope is a convex function of $C$, as the argument requires, only between about $3.7$ and $24\,kT/q$ with this oxide, and between about $8$ and $21\,kT/q$ with a 100 nm oxide. For the three-patch sample the Terman density is negative only between $V\approx0.005$ V and $V\approx0.53$ V; at higher voltage the third patch inverts, its $C_H$ flattens, and the density is positive again, $+1.8\times10^{11}$ at 0.6 V. Closer to flat band the sign is still positive: at $V=0$, where the first patch has a band bending of only 0.029 V, the Terman density is about $+3\times10^{10}$. The high-low difference is unaffected because it does not compare a measured shape with an ideal one.

### Beside a real capacitor

The oxide thickness and doping are in the range of silicon test capacitors. The fixed charge is high for a well-annealed thermal oxide, where roughly $10^{10}$ to $10^{11}\ \mathrm{cm^{-2}}$ is typical; it was chosen to make the smearing plain. It is also treated as a smooth sheet, whereas real charges are points, here 12 to 32 nm apart, which is not small against the 50 nm stripes. At $7\times10^{11}\ \mathrm{cm^{-2}}$, randomly placed charges make the potential fluctuate by one to two $kT/q$ within a few nanometres of the interface. This raises the Boltzmann electron density by a factor of about 2 at 7 nm depth and about 20 at 2 nm; closer to a charge the classical description fails, and electrons bound there lie outside the model. At $V=0.2$ V the largest oxide field is 0.22 MV/cm, far below breakdown at roughly 10 MV/cm, and the tunnelling exponent of about 114 makes direct tunnelling through an ideal barrier negligible. On a (100) surface, quantum confinement raises the lowest electron level in the third patch by about 18 meV in the two valleys with heavy mass normal to the surface and by about 31 meV in the other four, comparable with $kT$; in a triangular well this lowers the small electron number by about a quarter. Holes in accumulation are also kept away from the interface: in a crude model that suppresses their density over 1.5 to 2.3 nm, both falls from $0.8\,C_{ox}$ to $0.2\,C_{ox}$ widen by 0.05 to 0.09 V, their difference stays near 0.05 V, and the Terman density at $V=-0.2$ V drops by 5 to 8 %. The dielectric relaxation time of the holes in the neutral silicon is short against a 1 MHz signal, with $\omega\tau\approx10^{-5}$. The model also takes the two readings to be perfectly matched, and a small error here matters: the 0.1 % mismatch above moves the apparent density from below $10^6$ to $4\times10^8\ \mathrm{cm^{-2}\,eV^{-1}}$. Series resistance can also separate the curves. With a hole mobility of 400 cm$^2$/Vs and current flowing straight through a 500 µm substrate, $\omega RC$ at 1 MHz is 0.024 at $V=0.2$ V and 0.077 at $V=-0.2$ V. An uncorrected parallel-mode reading, $C/[1+(\omega RC)^2]$, then gives false densities of about $2\times10^8$ and $2\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$; for a gate dot of 100 µm radius they are about forty times smaller. Leakage is not sized here. Further values are in the numerical output below.

## Calculated quantities

```
oxide 10 nm, acceptors 1e+16 cm^-3, n_i 1e+10 cm^-3, 300 K
oxide capacitance C_ox = 345.3 nF/cm2
thermal voltage = 25.85 mV; bulk potential phi_F = 0.357 V
strong-inversion band bending 2 phi_F = 0.714 V
patch 1: area 25 %, N_f 1e+11 cm^-2, shift -0.046 V
  at V=0.2 V: band bending 0.181 V, N_n 1.52e+01 cm^-2
  at V=0.5 V: band bending 0.439 V, N_n 1.78e+05 cm^-2
patch 2: area 50 %, N_f 4e+11 cm^-2, shift -0.186 V
  at V=0.2 V: band bending 0.298 V, N_n 9.73e+02 cm^-2
  at V=0.5 V: band bending 0.563 V, N_n 1.89e+07 cm^-2
patch 3: area 25 %, N_f 7e+11 cm^-2, shift -0.325 V
  at V=0.2 V: band bending 0.420 V, N_n 8.74e+04 cm^-2
  at V=0.5 V: band bending 0.688 V, N_n 2.11e+09 cm^-2
V=-0.2 V patchy: C_L 157.377, C_H 157.377 nF/cm2
  C_L-C_H 3.43e-10, bound 6.32e-09 nF/cm2
  high-low density 7.23e+00 cm^-2 eV^-1
  uniform: C_L 155.284 nF/cm2
V=0.2 V patchy: C_L 48.996, C_H 48.996 nF/cm2
  C_L-C_H 1.00e-04, bound 1.38e-04 nF/cm2
  high-low density 8.51e+05 cm^-2 eV^-1
  uniform: C_L 47.569 nF/cm2
V=0.5 V patchy: C_L 38.116, C_H 35.584 nF/cm2
  C_L-C_H 2.53e+00, bound 3.32e+00 nF/cm2
  high-low density 1.98e+10 cm^-2 eV^-1
  uniform: C_L 35.370 nF/cm2
uniform, V=0.5 V: high-low density 6.94e+08 cm^-2 eV^-1
width 0.8 to 0.2 C_ox: uniform 0.487 V, patchy C_L 0.543 V, C_H 0.543 V
Terman false density at V=-0.2 V: 1.05e+12 cm^-2 eV^-1
Terman false density at V=0.2 V: -1.46e+11 cm^-2 eV^-1
control, true density 5.0e+10: high-low with patches 5.003e+10,
  Terman without patches 4.975e+10 cm^-2 eV^-1
50 nm stripes, V=0.2 V: C_L 47.570, parallel sum 50.423 nF/cm2
  high-low density 6.02e+04 cm^-2 eV^-1
stripes, V=0.6 V: C_L-C_H from gate charge 5.1606, identity 5.1604 nF/cm2
  bound 6.6628 nF/cm2; C_H 32.9118,
  redistributing 32.9137, C_L 38.0722 nF/cm2
400 K, V=0.2 V: high-low density 1.88e+09 cm^-2 eV^-1
0.1 % capacitance mismatch, V=0.2 V: 4.15e+08 cm^-2 eV^-1
largest oxide field at V=0.2 V: 0.220 MV/cm
tunnelling exponent (3.1 eV, 0.4 m_e): 114
electron confinement energy, patch 3: 18.5 meV
degeneracy N_A/N_v (hole mass about m_e): 4.0e-04
hole response omega*tau at 1 MHz (400 cm2/Vs): 1.0e-05
mean spacing of fixed charges: 15.8 nm; depletion width, patch 2: 196 nm
```
